# Why electrothermal threshold voltage follows an inverse square root of pulse duration: verification in Python

```python
# Result under test: with no heat loss and conductivity sigma(T) only, the smallest
# rectangular pulse voltage that heats a uniform beam from T0 to TS is
#     V_th = L*sqrt(K/t),   K = integral from T0 to TS of C/sigma(T) dT.
# L: length, t: pulse duration, C: heat capacity per volume, K: "action" (V^2 s/m^2).
# Extensions tested: loss G*(T-T0), field-dependent conductivity, series resistor,
# latent heat, voltage ramp, heat conduction into the end contacts.
# Internal quantities are in SI units, except energies named _EV or _ev, which are in eV.
# Material inputs are rough VO2-like values.
import numpy as np
from scipy.constants import e, k, epsilon_0, pi
from scipy.integrate import quad, solve_ivp, simpson
from scipy.optimize import minimize_scalar
from scipy.special import expi

L, AREA = 50e-6, 1e-12
T0, TS = 300.0, 340.0
C, SIGMA0, EA_EV = 3e6, 100.0, 0.30
KAPPA, TAU_AIR = 5.0, 50e-6
EPS_R, R_SERIES = 30.0, 1e4
LATENT, SIGMA_METAL = 2.4e8, 1e5
T_MAIN = 1e-6
THETA = EA_EV * e / k
SIGMA_INF = SIGMA0 * np.exp(THETA / T0)
G = C / TAU_AIR


def sigma(T):
    return SIGMA0 * np.exp(THETA / T0 - THETA / T)


def integral(f, a=T0, b=TS):
    return quad(f, a, b, epsabs=0, epsrel=1e-11, limit=300)[0]


def pulse_run(voltage, duration, net_power, target=TS, **options):
    """Integrate C dT/dt = net_power(T, V) and stop when target is reached."""
    def hit(t, y):
        return y[0] - target
    hit.terminal = True
    volt = voltage if callable(voltage) else (lambda t: voltage)
    return solve_ivp(lambda t, y: [net_power(y[0], volt(t)) / C],
                     (0, duration), [T0], method="LSODA", events=hit,
                     rtol=1e-9, atol=1e-7, **options)


def threshold(duration, net_power, target=TS):
    """Smallest switching voltage, by bisection on the definition."""
    low, high = np.log(1.0), np.log(2000.0)
    for _ in range(29):
        middle = 0.5 * (low + high)
        run = pulse_run(np.exp(middle), duration, net_power, target)
        if run.status == 1:
            high = middle
        else:
            low = middle
    return np.exp(0.5 * (low + high))


def slope(v1, v2, t1, t2):
    return np.log(v2 / v1) / np.log(t2 / t1)


def joule(T, V):
    return sigma(T) * (V / L)**2


# --- Main law: prefactor and exponent
K = integral(lambda T: C / sigma(T))
times = np.array([1e-7, 1e-6, 1e-5])
v_law = L * np.sqrt(K / times)
v_ode = np.array([threshold(t, joule) for t in times])
assert np.allclose(v_ode, v_law, rtol=1e-5)
fit_slope = np.polyfit(np.log(times), np.log(v_ode), 1)[0]
assert abs(fit_slope + 0.5) < 1e-5


def antiderivative(T):
    return T * np.exp(THETA / T) - THETA * expi(THETA / T)


K_closed = C / SIGMA_INF * (antiderivative(TS) - antiderivative(T0))
assert abs(K_closed / K - 1) < 1e-8
# bounded conductivity: the action keeps growing linearly at very high T
growth = integral(lambda T: C / sigma(T), 1e6, 2e6)
assert abs(growth / (C * 1e6 / SIGMA_INF) - 1) < 0.01

# --- Time-averaged conductivity is the same for every voltage
heat = C * (TS - T0)
sigma_mean = heat / K
for volts in (15.0, 120.0):
    run = pulse_run(volts, 1e-3, joule, dense_output=True)
    t_end = run.t_events[0][0]
    grid = np.linspace(0, t_end, 4001)
    average = simpson(sigma(run.sol(grid)[0]), x=grid) / t_end
    assert abs(average / sigma_mean - 1) < 1e-4

# --- Constant conductivity: same exponent, larger prefactor
v_const = [threshold(t, lambda T, V: SIGMA0 * (V / L)**2) for t in (1e-7, 1e-6)]
assert abs(slope(*v_const, 1e-7, 1e-6) + 0.5) < 1e-5
assert abs(v_const[1] / v_law[1] - np.sqrt(sigma_mean / SIGMA0)) < 1e-4

# --- Linear voltage ramp
ramp = 4e7
run = pulse_run(lambda t: ramp * t, 1e-5, joule, max_step=2e-8)
v_ramp = ramp * run.t_events[0][0]
assert abs(v_ramp / (3 * ramp * L**2 * K)**(1 / 3) - 1) < 1e-4


# --- Loss to air, modelled by a constant G: weak-loss correction, steady threshold
# (real loss to still air is transient and exceeds this model for short pulses)
def with_loss(T, V):
    return joule(T, V) - G * (T - T0)


J = integral(lambda T: C * (T - T0) / sigma(T)**2)
loss_times = [1e-7, 1e-6, 1e-5, 1e-4, 1e-2]
v_loss = [threshold(t, with_loss) for t in loss_times]
air_rise = v_loss[1] / v_law[1] - 1
air_formula = G * J * T_MAIN / (2 * K**2)
assert abs(air_rise / air_formula - 1) < 0.03
fold = minimize_scalar(lambda T: -(T - T0) / sigma(T), bounds=(T0, TS),
                       method="bounded", options={"xatol": 1e-7})
T_fold = fold.x
assert abs(T_fold - (THETA - np.sqrt(THETA**2 - 4 * THETA * T0)) / 2) < 1e-3
v_dc = L * np.sqrt(-G * fold.fun)
assert abs(v_loss[-1] / v_dc - 1) < 0.005


# --- One-dimensional Poole-Frenkel formula: changed exponent
# (it overstates the field effect here, where the barrier lowering is below kT)
def lowering_ev(field):
    return np.sqrt(e * field / (pi * epsilon_0 * EPS_R))


def sigma_pf(T, field):
    return sigma(T) * np.exp(lowering_ev(field) * e / (k * T))


def joule_pf(T, V):
    return sigma_pf(T, V / L) * (V / L)**2


v_pf = threshold(T_MAIN, joule_pf)
t_a, t_b = T_MAIN / 1.1, T_MAIN * 1.1
pf_slope = slope(threshold(t_a, joule_pf), threshold(t_b, joule_pf), t_a, t_b)
field_pf = v_pf / L
weight = integral(lambda T: C / sigma_pf(T, field_pf))
m_mean = integral(lambda T: C / sigma_pf(T, field_pf)
                  * lowering_ev(field_pf) * e / (2 * k * T)) / weight
assert abs(pf_slope + 1 / (2 + m_mean)) < 1e-3
assert abs(pf_slope + 0.5) > 0.01


# --- Series resistor, no capacitance across the beam: same exponent, changed action
def joule_series(T, V):
    return joule(T, V / (1 + R_SERIES * sigma(T) * AREA / L))


K_series = integral(lambda T: C * (1 + R_SERIES * sigma(T) * AREA / L)**2 / sigma(T))
for t in (1e-7, 1e-6):
    assert abs(threshold(t, joule_series) / (L * np.sqrt(K_series / t)) - 1) < 1e-5
series_rise = np.sqrt(K_series / K) - 1

# --- Latent heat: the state variable is stored heat, written as T0 + heat/C
target_latent = TS + LATENT / C
K_bound = K + LATENT / sigma(TS)
for t in (1e-7, 1e-6):
    v = threshold(t, lambda x, V: joule(min(x, TS), V), target_latent)
    assert abs(v / (L * np.sqrt(K_bound / t)) - 1) < 1e-5
latent_bound = np.sqrt(K_bound / K) - 1
s_i = sigma(TS)
K_mix = K + LATENT * integral(lambda f: 1 / ((1 - f) * s_i + f * SIGMA_METAL), 0, 1)
latent_mix = np.sqrt(K_mix / K) - 1
mix_formula = LATENT * np.log(SIGMA_METAL / s_i) / (SIGMA_METAL - s_i)
assert abs((K_mix - K) / mix_formula - 1) < 1e-6


# --- End contacts held at T0: one-dimensional heat flow, nonuniform field
# (the grid makes the rise for the shortest pulse slightly low: 0.49 %, not 0.51 %)
def beam_time(voltage, cells=300):
    dx = L / 2 / cells

    def rhs(t, T):
        s = sigma(T)
        current_density = voltage / 2 / (dx * np.sum(1 / s))
        flux = np.zeros(cells + 1)
        flux[0] = KAPPA * (T0 - T[0]) / (dx / 2)
        flux[1:-1] = KAPPA * (T[:-1] - T[1:]) / dx
        return (current_density**2 / s + (flux[:-1] - flux[1:]) / dx) / C

    def hit(t, T):
        return np.max(T) - TS
    hit.terminal = True
    run = solve_ivp(rhs, (0, 5 * K * (L / voltage)**2), np.full(cells, T0),
                    method="BDF", events=hit, rtol=1e-7, atol=1e-6)
    assert run.status == 1
    return run.t_events[0][0]


end_times = np.array([beam_time(v) for v in v_law])
end_rise = v_law * np.sqrt(end_times) / (L * np.sqrt(K)) - 1
coarse = v_law[1] * np.sqrt(beam_time(v_law[1], 150)) / (L * np.sqrt(K)) - 1
assert abs(coarse / end_rise[1] - 1) < 0.03
scaled = end_rise / np.sqrt(end_times)
assert np.all(end_rise > 0) and abs(scaled[1] / scaled[0] - 1) < 0.1

# --- Printed numbers
print(f"Length {L*1e6:.0f} um, cross-section {AREA*1e12:.0f} um2")
print(f"Start {T0:.0f} K, switching temperature {TS:.0f} K")
print(f"Heat capacity {C*1e-6:.1f} J/(cm3 K)")
print(f"Conductivity at start {SIGMA0/100:.2f} S/cm, at switching {s_i/100:.2f} S/cm")
print(f"Activation energy {EA_EV:.2f} eV, theta = Ea/k = {THETA:.1f} K")
print(f"Action K = {K:.4e} V2 s/m2")
print(f"Heat density {heat*1e-6:.1f} J/cm3, beam heat {heat*L*AREA*1e9:.2f} nJ")
print(f"Time-averaged conductivity {sigma_mean/100:.3f} S/cm")
for t, a, b in zip(times, v_law, v_ode):
    print(f"Pulse {t*1e6:.1f} us: law {a:.3f} V, integrated {b:.3f} V")
print(f"Fitted exponent, no loss: {fit_slope:.5f}")
print(f"Field at 1 us threshold {v_law[1]/L*1e-5:.3f} kV/cm")
i_start = SIGMA0 * AREA * v_law[1] / L
print(f"Current at 1 us threshold: start {i_start*1e6:.1f} uA, "
      f"end {i_start*s_i/SIGMA0*1e6:.1f} uA")
print(f"Constant conductivity, 1 us: {v_const[1]:.2f} V")
print(f"Ramp {ramp*1e-6:.0f} V/us switches at {v_ramp:.2f} V")
print(f"Air-loss time {TAU_AIR*1e6:.0f} us")
for t, v in zip(loss_times, v_loss):
    print(f"Pulse {t*1e6:.1f} us: with air loss {v:.3f} V, "
          f"law {L*np.sqrt(K/t):.3f} V")
print(f"Air-loss rise at 1 us: {air_rise*100:.3f} %, formula {air_formula*100:.3f} %")
print(f"Steady threshold, air loss only: {v_dc:.3f} V, runaway point {T_fold:.2f} K")
print(f"Thermal conductivity {KAPPA:.1f} W/(m K)")
for t, r in zip(end_times, end_rise):
    print(f"End contacts, pulse {t*1e6:.3f} us: threshold rise {r*100:.2f} %")
print(f"Relative permittivity {EPS_R:.0f}")
print(f"Poole-Frenkel barrier lowering {lowering_ev(field_pf)*1e3:.2f} meV")
print(f"Poole-Frenkel 1 us threshold {v_pf:.2f} V, "
      f"change {(v_pf/v_law[1]-1)*100:.1f} %")
print(f"Poole-Frenkel mean m {m_mean:.3f}, local exponent {pf_slope:.3f}")
print(f"Series resistor {R_SERIES/1e3:.0f} kohm, "
      f"beam at start {L/(SIGMA0*AREA)/1e3:.0f} kohm")
print(f"Series-resistor threshold rise {series_rise*100:.2f} %")
print(f"Latent heat {LATENT*1e-6:.0f} J/cm3, metal {SIGMA_METAL/100:.0f} S/cm")
print(f"Latent-heat rise: parallel mixture {latent_mix*100:.2f} %, "
      f"upper bound {latent_bound*100:.1f} %")
print(f"Dielectric relaxation time {EPS_R*epsilon_0/SIGMA0*1e12:.2f} ps")
print("success")
```

It prints:

```
Length 50 um, cross-section 1 um2
Start 300 K, switching temperature 340 K
Heat capacity 3.0 J/(cm3 K)
Conductivity at start 1.00 S/cm, at switching 3.92 S/cm
Activation energy 0.30 eV, theta = Ea/k = 3481.4 K
Action K = 6.3662e+05 V2 s/m2
Heat density 120.0 J/cm3, beam heat 6.00 nJ
Time-averaged conductivity 1.885 S/cm
Pulse 0.1 us: law 126.157 V, integrated 126.157 V
Pulse 1.0 us: law 39.894 V, integrated 39.894 V
Pulse 10.0 us: law 12.616 V, integrated 12.616 V
Fitted exponent, no loss: -0.50000
Field at 1 us threshold 7.979 kV/cm
Current at 1 us threshold: start 79.8 uA, end 312.5 uA
Constant conductivity, 1 us: 54.77 V
Ramp 40 V/us switches at 57.59 V
Air-loss time 50 us
Pulse 0.1 us: with air loss 126.200 V, law 126.157 V
Pulse 1.0 us: with air loss 40.029 V, law 39.894 V
Pulse 10.0 us: with air loss 13.041 V, law 12.616 V
Pulse 100.0 us: with air loss 5.278 V, law 3.989 V
Pulse 10000.0 us: with air loss 3.962 V, law 0.399 V
Air-loss rise at 1 us: 0.338 %, formula 0.339 %
Steady threshold, air loss only: 3.961 V, runaway point 331.58 K
Thermal conductivity 5.0 W/(m K)
End contacts, pulse 0.101 us: threshold rise 0.49 %
End contacts, pulse 1.033 us: threshold rise 1.63 %
End contacts, pulse 11.127 us: threshold rise 5.48 %
Relative permittivity 30
Poole-Frenkel barrier lowering 11.17 meV
Poole-Frenkel 1 us threshold 32.48 V, change -18.6 %
Poole-Frenkel mean m 0.206, local exponent -0.453
Series resistor 10 kohm, beam at start 500 kohm
Series-resistor threshold rise 3.78 %
Latent heat 240 J/cm3, metal 1000 S/cm
Latent-heat rise: parallel mixture 1.04 %, upper bound 40.1 %
Dielectric relaxation time 2.66 ps
success
```
